# How a 1 V/nm field lowers a metal's barrier: a program that tests the result

```python
"""
Schottky lowering of a metal's barrier by an extraction field.
Result under test: the energy U(z) = -1/(4 z) - F z (atomic units) has its
maximum -sqrt(F) at z = 1/(2 sqrt(F)); at 1 V/nm the lowering is about 1.2 eV.
z: distance from the image plane, F: outward force on the electron,
W: work function, U: energy measured from the zero-field vacuum level.
Working units are eV and nm, except in names that end in _au, in sections
marked as atomic units and in the test sphere (R_test, r_test), which use
atomic units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import minimize_scalar, brentq

hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e9
k_boltzmann = const.k / const.e
# Image energy is -image_const / z, with image_const in eV nm
image_const = const.e / (16 * np.pi * const.epsilon_0) * 1e9

field = 1.0            # V/nm
work_function = 5.3    # eV, rough value for iridium
temperature = 1800.0   # K, rough value for a hot emitter
tip_radius = 100.0     # nm, rough value
plane_mismatch = 0.05  # nm, trial value
inner_depth = 15.0     # eV, metal interior below vacuum, model value
kT = k_boltzmann * temperature


def barrier(z, F=field):
    return -image_const / z - F * z


def find_top(energy, low=0.01, high=5.0):
    res = minimize_scalar(lambda z: -energy(z), bounds=(low, high),
                          method="bounded", options={"xatol": 1e-10})
    return res.x, -res.fun


# --- Induced surface charge: screening, force and energy (atomic units) ---
def sheet_charge(rho, z):
    return z / (2 * np.pi * (rho**2 + z**2) ** 1.5)


def sheet_potential(height, z):
    return quad(lambda r: 2 * np.pi * r * sheet_charge(r, z)
                / np.hypot(r, height), 0, np.inf)[0]


def sheet_force(z):
    return quad(lambda r: 2 * np.pi * r * sheet_charge(r, z) * z
                / (r**2 + z**2) ** 1.5, 0, np.inf)[0]


for z_e in (0.7, 2.0):
    for depth in (0.3, 1.0, 4.0):
        total = sheet_potential(depth, z_e) - 1 / (z_e + depth)
        assert abs(total) < 1e-6
    assert abs(sheet_force(z_e) * 4 * z_e**2 - 1) < 1e-6
    work = quad(sheet_force, z_e, 60.0)[0]
    assert abs(work - (1 / (4 * z_e) - 1 / 240.0)) < 1e-6
    assert abs(0.5 * sheet_potential(z_e, z_e) - 1 / (4 * z_e)) < 1e-6

# --- Barrier top: numerical maximum against the atomic-unit formulas ---
field_au = field * bohr / hartree
lowering = np.sqrt(field_au) * hartree
z_top = bohr / (2 * np.sqrt(field_au))
z_num, u_num = find_top(barrier)
assert abs(-u_num - lowering) < 1e-7
assert abs(z_num - z_top) < 1e-5
lowering_si = np.sqrt(const.e**3 * field * 1e9
                      / (4 * np.pi * const.epsilon_0)) / const.e
assert abs(lowering_si + u_num) < 1e-7
assert abs(lowering - 1.2) < 0.05
assert abs(image_const / z_num - field * z_num) < 1e-5

lowering_4 = -find_top(lambda z: barrier(z, 4 * field))[1]
assert abs(lowering_4 - 2 * lowering) < 1e-6
wrong_lowering = -find_top(lambda z: -2 * image_const / z - field * z)[1]
assert abs(wrong_lowering / lowering - np.sqrt(2)) < 1e-6
closing_field = (work_function / hartree) ** 2 * hartree / bohr
top_closed = find_top(lambda z: barrier(z, closing_field))[1]
assert abs(work_function + top_closed) < 1e-6

# --- Thermal gain from the Fermi supply of electrons by normal energy ---
remaining = work_function - lowering


def supply_above(edge):
    return quad(lambda x: np.log1p(np.exp(-edge / kT - x)), 0, 40,
                epsabs=0, epsrel=1e-10)[0]


thermal_gain = np.exp(lowering / kT)
gain_num = supply_above(remaining) / supply_above(work_function)
assert abs(gain_num / thermal_gain - 1) < 1e-6

# --- Image plane displaced from the origin of the field term ---
u_shift = find_top(lambda z: -image_const / (z - plane_mismatch)
                   - field * z, low=plane_mismatch + 0.01)[1]
mismatch_change = -u_shift - lowering
assert abs(mismatch_change - field * plane_mismatch) < 1e-6

# --- Curved tip: conducting sphere at fixed potential ---
R_test, r_test = 3.0, 5.0
for angle in (0.0, 0.8, 2.0, np.pi):
    point = R_test * np.array([np.cos(angle), np.sin(angle)])
    d_electron = np.linalg.norm(point - [r_test, 0])
    d_image = np.linalg.norm(point - [R_test**2 / r_test, 0])
    assert abs(-1 / d_electron + R_test / r_test / d_image) < 1e-12
sphere_work = quad(lambda r: (R_test / r) / (r - R_test**2 / r) ** 2,
                   r_test, np.inf)[0]
assert abs(sphere_work - R_test / (2 * (r_test**2 - R_test**2))) < 1e-8


def sphere_barrier(h):
    R = tip_radius
    return (-image_const * 2 * R / (h * (2 * R + h))
            - field * R * h / (R + h))


sphere_loss = lowering + find_top(sphere_barrier)[1]
sphere_loss_formula = 3 / (8 * tip_radius / bohr) * hartree
assert abs(sphere_loss / sphere_loss_formula - 1) < 0.03


# --- Tunnelling: WKB exponent at an energy E below the top ---
def turning_points(E):
    gap = lambda z: barrier(z) - E
    return brentq(gap, 1e-3, z_top), brentq(gap, z_top, 50.0)


def wkb_exponent(E):
    a, b = turning_points(E)
    mid, half = (a + b) / 2, (b - a) / 2

    def integrand(t):
        z = mid - half * np.cos(t)
        height = max(barrier(z) - E, 0.0) / hartree
        return np.sqrt(2 * height) * half * np.sin(t) / bohr
    return 2 * quad(integrand, 0, np.pi, limit=200)[0]


z_in_fermi, z_out_fermi = turning_points(-work_function)
exponent_fermi = wkb_exponent(-work_function)


# --- Wave transmission near the top, integrated inward (atomic units) ---
def transmission(energies_au, steps):
    F, V0 = field_au, inner_depth / hartree
    z_edge = (V0 - np.sqrt(V0**2 - F)) / (2 * F)
    z_far = 250.0
    potential = lambda z: -1 / (4 * z) - F * z
    k_far = np.sqrt(2 * (energies_au - potential(z_far)))
    k_slope = (F - 1 / (4 * z_far**2)) / k_far
    psi = np.ones_like(energies_au, dtype=complex)
    dpsi = (1j * k_far - k_slope / (2 * k_far)) * psi
    flux_out = np.imag(np.conj(psi) * dpsi)
    h = (z_edge - z_far) / steps
    for i in range(steps):
        z = z_far + i * h
        q0 = 2 * (potential(z) - energies_au)
        q1 = 2 * (potential(z + h / 2) - energies_au)
        q2 = 2 * (potential(z + h) - energies_au)
        a1, b1 = dpsi, q0 * psi
        a2, b2 = dpsi + h / 2 * b1, q1 * (psi + h / 2 * a1)
        a3, b3 = dpsi + h / 2 * b2, q1 * (psi + h / 2 * a2)
        a4, b4 = dpsi + h * b3, q2 * (psi + h * a3)
        psi = psi + h / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
        dpsi = dpsi + h / 6 * (b1 + 2 * b2 + 2 * b3 + b4)
    k_in = np.sqrt(2 * (energies_au + V0))
    incident = (psi + dpsi / (1j * k_in)) / 2
    flux_in = np.imag(np.conj(psi) * dpsi)
    return flux_out / (k_in * np.abs(incident) ** 2), flux_in / flux_out


offset = np.linspace(-2.0, 2.5, 181)   # eV from the barrier top
top_index = 80
assert abs(offset[top_index]) < 1e-12
energies_au = (offset - lowering) / hartree
trans, flux_ratio = transmission(energies_au, 12500)
trans_coarse, _ = transmission(energies_au, 6250)
assert np.max(np.abs(flux_ratio[top_index:] - 1)) < 1e-4
assert np.max(np.abs(trans_coarse / trans - 1)) < 1e-2
assert np.all(trans > 0) and np.all(trans < 1 + 1e-4)
exponent_deep = wkb_exponent(-lowering - 2.0)
assert abs(-np.log(trans[0]) / exponent_deep - 1) < 0.10

weighted = trans * np.exp(-offset / kT) / kT
below = simpson(weighted[:top_index + 1], x=offset[:top_index + 1])
above = simpson(weighted[top_index:], x=offset[top_index:])
wave_factor = below + above
wave_shift = kT * np.log(wave_factor)

# --- Printed numbers ---
print("INPUTS")
print(f"local field                      {field:.1f} V/nm")
print(f"work function (rough, Ir)        {work_function:.1f} eV")
print(f"temperature (rough)              {temperature:.0f} K")
print(f"tip radius (rough)               {tip_radius:.0f} nm")
print(f"metal interior below vacuum      {inner_depth:.0f} eV")
print("BARRIER")
print(f"field in atomic units            {field_au:.7f}")
print(f"sqrt(field) in atomic units      {np.sqrt(field_au):.6f}")
print(f"hartree energy                   {hartree:.4f} eV")
print(f"image constant e^2/(16 pi eps0)  {image_const:.5f} eV nm")
for z in (0.2, z_top, 0.8, 1.5):
    print(f"U at z = {z:.3f} nm               {barrier(z):.3f} eV")
print(f"top position                     {z_top:.4f} nm")
print(f"top position, converted          {10 * z_top:.3f} angstrom")
print(f"image part at the top            {-image_const / z_top:.4f} eV")
print(f"field part at the top            {-field * z_top:.4f} eV")
print(f"lowering, formula                {lowering:.4f} eV")
print(f"lowering, numerical maximum      {-u_num:.4f} eV")
print(f"remaining barrier                {remaining:.3f} eV")
print(f"lowering at four times the field {lowering_4:.4f} eV")
print(f"lowering if image were -1/(2z)   {wrong_lowering:.4f} eV")
print(f"field that closes the barrier    {closing_field:.1f} V/nm")
print(f"thermal energy kT                {kT:.4f} eV")
print(f"classical thermal current gain   {thermal_gain:.0f} times")
print("NEGLECTED EFFECTS")
print(f"image-plane mismatch, trial      {plane_mismatch:.2f} nm")
print(f"extra lowering from mismatch     {mismatch_change:.3f} eV")
print(f"loss from curvature, numerical   {sphere_loss:.5f} eV")
print(f"loss from curvature, 3/(8R)      {sphere_loss_formula:.5f} eV")
print(f"barrier width at Fermi level     "
      f"{z_out_fermi - z_in_fermi:.2f} nm")
print(f"WKB exponent at Fermi level      {exponent_fermi:.1f}")
print(f"WKB penetration at Fermi level   {np.exp(-exponent_fermi):.1e}")
print(f"Boltzmann factor at barrier top  {np.exp(-remaining / kT):.1e}")
print(f"wave transmission at the top     {trans[top_index]:.3f}")
print(f"wave/classical thermal current   {wave_factor:.2f}")
print(f"share of current below the top   {below / wave_factor:.2f}")
print(f"kT ln(wave/classical current)    {wave_shift:.3f} eV")
print("ALL CHECKS PASSED")
```

Printed output:

```
INPUTS
local field                      1.0 V/nm
work function (rough, Ir)        5.3 eV
temperature (rough)              1800 K
tip radius (rough)               100 nm
metal interior below vacuum      15 eV
BARRIER
field in atomic units            0.0019447
sqrt(field) in atomic units      0.044099
hartree energy                   27.2114 eV
image constant e^2/(16 pi eps0)  0.35999 eV nm
U at z = 0.200 nm               -2.000 eV
U at z = 0.600 nm               -1.200 eV
U at z = 0.800 nm               -1.250 eV
U at z = 1.500 nm               -1.740 eV
top position                     0.6000 nm
top position, converted          6.000 angstrom
image part at the top            -0.6000 eV
field part at the top            -0.6000 eV
lowering, formula                1.2000 eV
lowering, numerical maximum      1.2000 eV
remaining barrier                4.100 eV
lowering at four times the field 2.4000 eV
lowering if image were -1/(2z)   1.6970 eV
field that closes the barrier    19.5 V/nm
thermal energy kT                0.1551 eV
classical thermal current gain   2290 times
NEGLECTED EFFECTS
image-plane mismatch, trial      0.05 nm
extra lowering from mismatch     0.050 eV
loss from curvature, numerical   0.00539 eV
loss from curvature, 3/(8R)      0.00540 eV
barrier width at Fermi level     5.16 nm
WKB exponent at Fermi level      76.8
WKB penetration at Fermi level   4.4e-34
Boltzmann factor at barrier top  3.3e-12
wave transmission at the top     0.380
wave/classical thermal current   1.17
share of current below the top   0.38
kT ln(wave/classical current)    0.024 eV
ALL CHECKS PASSED
```
